# Finding the Momentum-Relaxation Time from Electron Mobility

## Problem

Electrons in a semiconductor have a low-field drift mobility of 2000 cm²/Vs and an effective mass of 0.2 free-electron masses.

(a) Find their mean momentum-relaxation time in picoseconds.

(b) Is this also the mean time between collisions?

Take the band to be parabolic and isotropic in the plane of motion, and the field to be weak, uniform and static. The mobility $\mu$ is the drift speed divided by the field strength $F$, so it is positive. The symbol $e$ denotes the positive elementary charge; an electron carries $-e$.

## Hints

1. In a steady current the mean momentum is constant although the field keeps adding to it. What removes it, and how fast?
2. Define the relaxation time $\tau$ as the mean momentum divided by the rate at which collisions remove it. Then express the drift velocity through $\tau$.
3. Convert the mobility to m²/Vs before inserting the mass in kilograms.
4. For part (b), ask how much forward momentum an electron still has just after a collision.

## Full solution

### Momentum balance

The electric force on an electron points against the field. Let the positive axis lie along this force, so that the force is $+eF$. Let $p$ be the mean momentum per electron along this axis, and let $R$ be the mean rate at which collisions remove it. Then

$$\frac{dp}{dt}=eF-R .$$

The definition of the relaxation time is

$$\tau=\frac{p}{R},\qquad\text{so that}\qquad R=\frac{p}{\tau}.$$

In the steady state $dp/dt=0$. The two rates are then equal:

$$eF=\frac{p}{\tau}\quad\Longrightarrow\quad p=eF\tau .$$

Nothing here requires the collisions to conserve energy, or all electrons to have the same relaxation time. The quantity $\tau$ describes the electron population as a whole.

### From momentum to mobility

In a parabolic band each electron has velocity equal to momentum divided by the effective mass $m$. This relation is linear, so it also holds for the averages. The drift velocity is

$$v_d=\frac{p}{m}=\frac{eF\tau}{m}.$$

Divide by the field to obtain the mobility, then multiply by $m$ and divide by $e$:

$$\mu=\frac{v_d}{F}=\frac{e\tau}{m}
\quad\Longrightarrow\quad
\boxed{\tau=\frac{\mu m}{e}} .$$

At fixed mobility, a heavier electron needs a longer relaxation time: it gains velocity more slowly and must keep its momentum longer to reach the same drift speed.

### Units and numbers

Since 1 cm² is $10^{-4}$ m²,

$$\mu=2000\times10^{-4}\ \mathrm{m^2/(V\,s)}=0.200\ \mathrm{m^2/(V\,s)} .$$

The mass is $m=0.2\,m_0=1.8219\times10^{-31}$ kg. The unit of $\mu m/e$ follows from $\mathrm{V\,C=J=kg\,m^2/s^2}$:

$$\frac{\mathrm{m^2}}{\mathrm{V\,s}}\,\frac{\mathrm{kg}}{\mathrm{C}}
=\frac{\mathrm{kg\,m^2}}{\mathrm{s}\,(\mathrm{kg\,m^2/s^2})}
=\mathrm{s}.$$

Therefore

$$\tau=\frac{0.200\times1.8219\times10^{-31}}{1.6022\times10^{-19}}\ \mathrm{s}
=2.27\times10^{-13}\ \mathrm{s}\approx0.23\ \mathrm{ps}.$$

This answers part (a). At a field of 1 kV/cm, the same mobility gives a drift velocity of

$$v_d=2000\times1000\ \mathrm{cm/s}=2.0\times10^6\ \mathrm{cm/s}.$$

### Relaxation time and time between collisions

Suppose that collisions occur at random with mean interval $t_0$, at a rate independent of velocity. Suppose also that a collision leaves, on average, a fraction $r$ of the electron's forward momentum. In a short time $dt$, a fraction $dt/t_0$ of the electrons collide, and these lose on average the fraction $1-r$ of their momentum. Hence

$$R\,dt=p(1-r)\frac{dt}{t_0}.$$

Dividing by $p\,dt$ and using $R/p=1/\tau$ gives

$$\frac1\tau=\frac{1-r}{t_0}\quad\Longrightarrow\quad
\tau=\frac{t_0}{1-r}.$$

If collisions randomize the direction completely, then $r=0$ and the two times agree. If they deflect electrons only slightly and take little of their speed, $r$ is close to 1 and $\tau$ is much longer than $t_0$. If they mostly reverse the motion, $r$ is negative and $\tau$ is shorter than $t_0$. The answer to part (b) is therefore: not in general. With a collision rate independent of velocity, as assumed here, the two times agree only if $r=0$. If the rate depends on energy, they can differ even when every collision randomizes the direction. Mobility alone does not determine $t_0$.

A model calculation shows the difference. Let $t_0=0.100$ ps, and let each collision turn the velocity by an angle spread evenly between −90° and +90°. The mean cosine is $2/\pi=0.6366$; the sideways contributions cancel because left and right turns are equally likely. Let the collision also multiply the speed by an independent factor spread evenly between 0.6 and 1.0, with mean 0.8. Then

$$r=0.6366\times0.8=0.5093,\qquad
\tau=\frac{0.100\ \mathrm{ps}}{1-0.5093}=0.2038\ \mathrm{ps}.$$

A random simulation of these flights and collisions, with mass $0.2\,m_0$ and a field of 1 kV/cm, gave a mobility of 1792 cm²/Vs. Inserted into $\tau=\mu m/e$, this yields 0.2038 ps, with a standard error of 0.0002 ps. The conversion thus recovers the momentum-relaxation time, about twice the mean flight time, even though these collisions remove energy.

### A real case: the AlGaN/GaN transistor

The given mobility and mass are in the range of a good electron gas at an AlGaN/GaN interface at room temperature. A rough typical sheet density is $10^{13}$ cm⁻². At 300 K this puts the Fermi level 119 meV above the bottom of the lowest subband, if that subband holds all the electrons. This one-subband idealization is used for all numbers below. If higher subbands hold some of the electrons, the Fermi level lies closer to the bottom of the lowest one. The mean free path found below is then shorter, and the thermal factor of Variation 1 is larger for the lowest subband. The thermal energy $k_BT$ is 25.9 meV, so the gas is degenerate. Of the two changes in $\tau$ estimated next, the larger comes from a hot channel. If the mobility falls roughly as $T^{-2}$, it is about 900 cm²/Vs at 450 K, and at fixed mass the time drops to about 0.10 ps. A relaxation time quoted for a device therefore needs the channel temperature beside it.

The parabolic band is a smaller source of error. A common nonparabolic model, the Kane relation, is

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m},$$

where $E$ is the kinetic energy and $k$ the wave number. Differentiating with respect to $k$ gives

$$(1+2\alpha E)\frac{dE}{dk}=\frac{\hbar^2k}{m}.$$

Since the velocity is $v=(1/\hbar)\,dE/dk$, the ratio of momentum to velocity is

$$\frac{\hbar k}{v}=m(1+2\alpha E).$$

With a gap of about 3.4 eV, the estimate $\alpha=(1-m/m_0)^2/E_g$ gives $\alpha=0.188$ eV⁻¹. For $E$, add the Fermi energy of 119 meV to about 94 meV of kinetic energy from confinement, the latter estimated for a triangular well. The mass then rises by a factor of 1.08, and the time becomes 0.25 ps. The 94 meV assumes an impenetrable wall at the interface. With a barrier of finite height the wave function enters the barrier, which lowers the confinement kinetic energy and makes the correction smaller. This correction applies if 0.2 is the mass at the band edge. If 0.2 was measured at the Fermi level of the same gas, the correction must not be applied again.

The words "low-field" also matter. The field supplies each electron with the power $eFv_d=e\mu F^2$. With a rough energy-relaxation time of 1 ps, the excess energy is 2 meV at 1 kV/cm, small compared with $k_BT$. Because a degenerate gas has a heat capacity below $k_B$ per electron, this still raises the electron temperature by about 35 K, or 12%. At 10 kV/cm and unchanged mobility it would be 200 meV. That value is not a prediction: it depends on the rough relaxation time and on the assumption of unchanged mobility, which strong heating can invalidate. It warns that the low-field mobility should not be used at that field without a separate check.

Finally, a mobility describes local transport only if electrons relax over a distance much shorter than the device. The Fermi velocity is $4.59\times10^7$ cm/s, so an electron at the Fermi level with $\tau=0.227$ ps has a mean free path of

$$v_F\tau=4.59\times10^{5}\ \mathrm{m/s}\times2.27\times10^{-13}\ \mathrm{s}
\approx104\ \mathrm{nm}.$$

This is 0.70 of a 150 nm gate length. The conversion suits a mobility measured on a large test structure; under such a short gate, a local mobility is a poor description.

## Variation 1: the relaxation time depends on energy

**Question.** Scattering in the gas above is elastic, and the relaxation time grows in proportion to energy. What is its value at the Fermi level? What changes if 2000 cm²/Vs is a Hall mobility?

**Solution.** Let $f_0(E)$ be the equilibrium occupation and $f_1$ its small change in the field. The steady Boltzmann equation, to first order in the field, is

$$\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac{f_1}{\tau(E)} .$$

Because $\partial E/\partial k_x=\hbar v_x$, this gives

$$f_1=eF\,\tau(E)\,v_x\left(-\frac{df_0}{dE}\right).$$

The drift velocity is the sum of $v_xf_1$ over all states, divided by the sum of $f_0$. Averaging over directions in the plane gives $v_x^2\to v^2/2=E/m$. In two dimensions the density of states of a parabolic band is constant and cancels. Thus

$$v_d=\frac{eF}{m}\,
\frac{\int_0^\infty\tau(E)\,E\,(-df_0/dE)\,dE}{\int_0^\infty f_0\,dE}.$$

Integrating the denominator by parts gives $\int_0^\infty f_0\,dE=\int_0^\infty E(-df_0/dE)\,dE$, since $Ef_0$ vanishes at both ends. Comparison with $v_d=eF\tau/m$ shows which average the mobility supplies:

$$\tau=\langle\tau(E)\rangle=
\frac{\int_0^\infty\tau(E)\,E\,(-df_0/dE)\,dE}{\int_0^\infty E\,(-df_0/dE)\,dE}.$$

Now set $\tau(E)=\tau_FE/E_F$, where $E_F$ is the Fermi level measured from the subband bottom. For $k_BT\ll E_F$, the leading thermal correction is

$$\frac{\langle\tau\rangle}{\tau_F}\approx1+\frac{\pi^2}{3}\left(\frac{k_BT}{E_F}\right)^2
\approx1.15 .$$

The full integrals give 1.151. Therefore

$$\tau_F=\frac{0.2274\ \mathrm{ps}}{1.151}=0.198\ \mathrm{ps}.$$

As a test, $v_xf_1$ was summed directly over a grid of wave vectors with this $\tau(E)$. The sum returned a mobility of 2000.0 cm²/Vs. If $\tau$ did not depend on energy, its mean and its value at the Fermi level would coincide.

For the Hall mobility, add a weak magnetic field $B$ perpendicular to the plane and write $\omega_c=eB/m$. To first order in $B$, electrons of energy $E$ respond along the force in proportion to $\tau(E)$ and sideways in proportion to $\omega_c\tau^2(E)$. After averaging, the tangent of the Hall angle is $\omega_c\langle\tau^2\rangle/\langle\tau\rangle$. Dividing by $B$ gives

$$\mu_H=\frac{e}{m}\frac{\langle\tau^2\rangle}{\langle\tau\rangle}
=\mu\,\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.$$

For the assumed energy law the last factor is 1.102. If 2000 cm²/Vs is the Hall value, the drift mobility is smaller by this factor, and the mean time is $0.2274/1.102=0.206$ ps.

The linear energy law is a trial assumption. In GaN at room temperature, scattering by polar optical phonons is important, and each event exchanges several times $k_BT$. The definition through momentum balance still holds there, but this elastic average no longer applies as it stands.

## Variation 2: an alternating field

**Question.** By how much does the velocity amplitude fall at 100 GHz, compared with a static field of the same amplitude?

**Solution.** Assume now that momentum decays with the single time $\tau$ at every instant. This is a stronger assumption than the steady-state definition used above. Dividing the momentum balance by $m$ gives

$$\frac{dv}{dt}=\frac{eF}{m}\cos\omega t-\frac{v}{\tau}.$$

After the initial transient, write $v=\mathrm{Re}(Ve^{i\omega t})$. Substitution gives

$$\left(i\omega+\frac1\tau\right)V=\frac{eF}{m}
\quad\Longrightarrow\quad
V=\frac{\mu F}{1+i\omega\tau},\qquad
|V|=\frac{\mu F}{\sqrt{1+\omega^2\tau^2}} .$$

At 100 GHz,

$$\omega\tau=2\pi\times10^{11}\ \mathrm{s^{-1}}\times2.274\times10^{-13}\ \mathrm{s}=0.143,
\qquad
\frac{|V|}{\mu F}=0.990 .$$

The amplitude is 1.0% below its static value, and the velocity lags the force by $\arctan0.143\approx8^\circ$. The lag is of first order in $\omega\tau$, whereas the loss of amplitude is of second order, so the lag appears first as the frequency rises.

For $\omega\tau\ll1$ the static mobility is recovered. For $\omega\tau\gg1$ the amplitude tends to $eF/(m\omega)$: the force reverses before collisions can limit the motion, and inertia sets the response. The crossover $\omega\tau=1$ lies at $1/(2\pi\tau)\approx0.7$ THz for these inputs. This describes the electrons' response alone; the capacitances and resistances of a transistor can limit it at lower frequencies.

The numerical output below lists the main values used here.

## Numbers as computed

```
mobility: 2000 cm2/Vs = 0.200 m2/Vs
effective mass: 0.20 m0 = 1.8219e-31 kg
elementary charge: 1.6022e-19 C
tau: 2.2743e-13 s = 0.2274 ps
field: 1.0 kV/cm
drift velocity there: 2.00e+06 cm/s
MC mean flight time: 0.100 ps
MC mean cosine of deflection: 0.6366
MC momentum fraction kept: 0.5093
MC mobility: 1792 cm2/Vs
MC tau from mobility: 0.2038 ps
MC standard error of tau: 0.0002 ps
flight time/(1 - kept): 0.2038 ps
temperature: 300 K, kT: 25.9 meV
sheet density: 1.0e+13 cm^-2
Fermi level above subband: 119.4 meV
mean tau / tau at Fermi level, tau~E: 1.151
tau at Fermi level, tau~E: 0.198 ps
k-space mobility, tau~E: 2000.0 cm2/Vs
Hall factor, tau~E: 1.102
tau if 2000 is a Hall value: 0.206 ps
relative permittivity: 9.5
mean well field: 0.95 MV/cm
lowest well level: 281 meV
its kinetic part: 94 meV
subband spacing: 210 meV
share in second subband: 0.64 %
band gap: 3.4 eV, alpha: 0.188 1/eV
nonparabolic mass factor: 1.080
tau with that mass: 0.246 ps
hot channel: 450 K, law T^-2
hot mobility: 889 cm2/Vs
hot tau: 0.101 ps
energy-relaxation time: 1.0 ps
excess energy at 1 kV/cm: 2.0 meV
excess energy at 10 kV/cm: 200 meV
frequency: 100 GHz
omega tau: 0.143
ac velocity amplitude / static: 0.9899
Fermi velocity: 4.59e+07 cm/s
mean free path: 104 nm
gate length: 150 nm, path/gate: 0.70
broadening hbar/tau: 2.89 meV
```
